# Program and erase transient of a floating-gate cell under Fowler–Nordheim tunnelling

## Question

A NAND memory cell stores charge on a floating gate between a tunnel oxide of thickness $t_{ox}$ and an upper insulator below the control gate. Electrons enter from the channel by Fowler–Nordheim tunnelling while the control gate is held at a constant voltage $V_G$ and the channel at zero.

(a) Derive the differential equation for the oxide field $F(t)$.
(b) Solve it by separation of variables.
(c) Solve it again by a scaling argument that evaluates no integral.
(d) State what each route assumes.
(e) Find the long-time form and show how the initial charge drops out.
(f) Obtain the threshold-voltage transient.
(g) Treat the erase operation.
(h) Evaluate a model cell with $V_G$ = 18 V and $t_{ox}$ = 7.5 nm.

## (a) The field equation [5 marks]

**Conventions.** Let $Q$ be the net charge on the floating gate, negative when electrons are in excess, and $V_F$ its potential relative to the channel. The capacitance to the channel is $C_{ox}$, that to the control gate is $C_{pp}$, and there are no others. Write

$$C_T=C_{ox}+C_{pp},\qquad g=\frac{C_{pp}}{C_T}.$$

The field $F=V_F/t_{ox}$ counts as positive when the floating gate is at the higher potential. A positive $F$ then drives electrons from the channel to the floating gate. Setting $F=V_F/t_{ox}$ places the whole of $V_F$ across the oxide, so work-function differences and band bending are left out of the model.

**Electrostatics.** The charge on the floating gate is the sum of the charges on its two capacitors:

$$Q=C_{ox}V_F+C_{pp}(V_F-V_G).$$

Solving for $V_F$ and dividing by $t_{ox}$ gives

$$F=\frac{1}{t_{ox}}\left(gV_G+\frac{Q}{C_T}\right).\tag{1}$$

**Current.** The magnitude of the tunnel current density follows the Fowler–Nordheim law

$$J=A F^2e^{-B/F},\qquad F>0,\tag{2}$$

with positive constants $A$ and $B$. Let $a$ be the tunnel area. Electrons arrive and make $Q$ more negative, so $dQ/dt=-aJ$. The upper insulator carries no current.

**Result.** At constant $V_G$ the time derivative of (1) is $dF/dt=(dQ/dt)/(C_Tt_{ox})$. Hence

$$C_Tt_{ox}\frac{dF}{dt}=-aAF^2e^{-B/F},\qquad F(0)=F_0>0.\tag{3}$$

The total capacitance $C_T$ appears, since added charge changes the voltage across both capacitors. Two abbreviations serve below:

$$k=\frac{aA}{C_Tt_{ox}},\qquad K=kB=\frac{aAB}{C_Tt_{ox}}.$$

$K$ is a rate, with unit 1/s.

## (b) First derivation: separation of variables [6 marks]

**Step 1: separate.** The field is positive at $t=0$ and continuous, so it is positive for some time afterwards. During that time both sides of (3) may be divided by $F^2e^{-B/F}$:

$$\frac{e^{B/F}}{F^2}\,dF=-k\,dt.$$

**Step 2: find the antiderivative.** The chain rule gives

$$\frac{d}{dF}e^{B/F}=-\frac{B}{F^2}e^{B/F}.$$

The left side of the separated equation is therefore the differential of $-e^{B/F}/B$.

**Step 3: integrate between matching limits.** As time runs from 0 to $t$, the field runs from $F_0$ to $F(t)$:

$$-\frac1B\left[e^{B/F(t)}-e^{B/F_0}\right]=-kt.$$

Multiplication by $-B$ gives

$$e^{B/F(t)}=e^{B/F_0}+Kt.\tag{4}$$

The quantity $e^{B/F}$ grows linearly in time, at the same rate $K$ for every initial charge.

**Step 4: invert.** The right side of (4) exceeds 1 for $t\ge0$, so its logarithm is positive and

$$\boxed{F(t)=\frac{B}{\ln\left[e^{B/F_0}+Kt\right]}}\tag{5}$$

**Step 5: close the argument.** Step 1 used $F>0$. If the field reached zero at a finite time, it would have to approach zero as that time was approached from below. Equation (5) holds up to that time and gives a positive limit there. The contradiction shows that $F$ stays positive at every finite $t\ge0$, and (5) holds throughout.

## (c) Second derivation: scaling, delay and uniqueness [8 marks]

This route constructs a special solution from a symmetry of the equation and obtains the others by delaying it.

**Step 1: use the reciprocal field.** Let $u=1/F$. Then $du/dt=-F^{-2}\,dF/dt$, and (3) becomes

$$\frac{du}{dt}=k\,e^{-Bu}.\tag{6}$$

The factor $F^2$ in the tunnel law has cancelled.

**Step 2: find the symmetry.** Let $u(t)$ solve (6) for $t>0$. For any constant $\lambda>0$ define

$$v(t)=u(\lambda t)-\frac{\ln\lambda}{B}.$$

Differentiation, followed by $u(\lambda t)=v(t)+(\ln\lambda)/B$, gives

$$\frac{dv}{dt}=\lambda k\,e^{-Bu(\lambda t)}=\lambda k\,e^{-Bv(t)}e^{-\ln\lambda}=k\,e^{-Bv(t)}.$$

So $v$ solves the same equation. Stretching the time axis by a factor is equivalent to shifting the reciprocal field by a constant.

**Step 3: find the solution that maps to itself.** Require $v=u$ for every $\lambda$:

$$u(\lambda t)=u(t)+\frac{\ln\lambda}{B}.$$

Fix a reference time $t_1>0$, set $t=t_1$ in this condition, and then write $\lambda=t/t_1$ with $t$ as the new running time. The condition becomes

$$u(t)=u(t_1)+\frac1B\ln\frac{t}{t_1}=\frac1B\ln(ct),$$

where $c>0$ collects the constants. Its value follows from (6). The left side is $1/(Bt)$ and the right side is $k/(ct)$, so $c=kB=K$. The self-similar solution is

$$u_s(t)=\frac{\ln(Kt)}{B}.\tag{7}$$

It describes a positive field for $Kt>1$.

**Step 4: delay the clock.** Equation (6) does not contain $t$ explicitly, because the bias is constant. If $u_s(t)$ is a solution, so is $u_s(t+t_0)$ for a constant $t_0$. The initial condition $u(0)=1/F_0$ demands

$$\frac{\ln(Kt_0)}{B}=\frac1{F_0},\qquad\text{so}\qquad t_0=\frac{e^{B/F_0}}{K}.\tag{8}$$

Since $Kt_0>1$, the field is positive for all $t\ge0$.

**Step 5: exclude other solutions.** The right side of (6) is continuously differentiable in $u$. By the Picard–Lindelöf theorem one solution passes through a given initial value. The delayed solution has the required initial value and exists for all $t\ge0$, so it is the transient:

$$F(t)=\frac{1}{u_s(t+t_0)}=\frac{B}{\ln[K(t+t_0)]}=\frac{B}{\ln[e^{B/F_0}+Kt]}.$$

This is (5). All initial charges with $F_0>0$ lead to the same master curve $B/\ln(Ks)$, entered at $s=t_0$.

**Consequence for divided pulses.** Let a pulse of length $\tau_1$ be followed by one of length $\tau_2$ at the same bias, with no charge change between them. The first moves the cell along the master curve by $\tau_1$ and the second by $\tau_2$. The final field is that of a single pulse of length $\tau_1+\tau_2$.

## (d) What each route assumes [4 marks]

**Shared premises.** Both routes start from (3) and inherit its model:

- The control-gate and channel potentials are constant during the pulse.
- The capacitances are constant, and the field is uniform over the tunnel area.
- The full floating-gate potential falls across the tunnel oxide.
- Tunnelling through that oxide is the one current that changes $Q$.
- The current follows (2) without delay, with fixed $A$ and $B$, at every field passed through.
- The stored charge is treated as a continuous variable.
- The initial field is positive.

**Separation of variables** works here because the current depends on the field alone and does not vanish along the path. These conditions reduce the problem to one integral. The elementary closed form needs more: the factor $1/F^2$ must combine with $e^{B/F}$ into a total derivative, as it does for the law (2).

**The scaling route** needs two symmetries and a theorem. The delay symmetry comes from constant bias. The stretching symmetry comes from the prefactor $F^2$ and the exponent $-B/F$ together. With a prefactor $F^n$, equation (6) would read $du/dt=k\,u^{2-n}e^{-Bu}$. For $n\ne2$ a shift of $u$ then no longer multiplies the right side by a constant, and step 2 fails. The theorem supplies uniqueness, for which a right side continuously differentiable in $u$ is sufficient.

**Changing bias.** If $V_G$ varies, differentiation of (1) adds $(g/t_{ox})\,dV_G/dt$ to $dF/dt$. The division in (b) then no longer isolates $F$ on one side, and a general waveform removes the delay symmetry used in (c).

## (e) Long times and the initial charge [5 marks]

From (5) and (8), for $Kt>1$,

$$\frac1{F(t)}-\frac{\ln(Kt)}B=\frac1B\ln\left(1+\frac{t_0}{t}\right).\tag{9}$$

Because $0<\ln(1+x)<x$ for $x>0$, the difference is positive and smaller than $t_0/(Bt)$. It tends to zero, so for $t\gg t_0$

$$F(t)\simeq\frac{B}{\ln(Kt)}.\tag{10}$$

The initial charge enters (5) through $F_0$ alone, and $F_0$ is absent from (10). The independence is a limiting statement: at finite $t$ a trace of the initial state remains. For two identical cells with initial fields $F_{01}$ and $F_{02}$,

$$\frac1{F_1(t)}-\frac1{F_2(t)}=\frac1B\ln\frac{Kt+e^{B/F_{01}}}{Kt+e^{B/F_{02}}}\longrightarrow0.$$

The time $t_0$ sets the scale on which a cell loses the memory of its starting point. By (8), a lower initial field gives a longer $t_0$.

## (f) Threshold-voltage transient [5 marks]

Define the threshold $V_T$ as the control-gate voltage at which the floating gate reaches a fixed potential $V^*$ during reading, with the channel again at zero. The electrostatic relation gives $C_TV^*=Q+C_{pp}V_T$, so

$$V_T=V_{Tn}-\frac{Q}{C_{pp}},\qquad V_{Tn}=\frac{V^*}{g}.$$

Here $V_{Tn}$ is the threshold of the neutral cell. By (1), $Q(t)-Q(0)=C_Tt_{ox}[F(t)-F_0]$, and therefore

$$\Delta V_T(t)=V_T(t)-V_T(0)=\frac{t_{ox}}{g}\left[F_0-F(t)\right].\tag{11}$$

The shift is positive, because $F$ falls as electrons collect.

**Time for a required shift.** Let the target be $\Delta$, with $0<\Delta<t_{ox}F_0/g$. By (11), the final field is $F_0-g\Delta/t_{ox}$. Equation (4) then gives

$$t_\Delta=\frac1K\left[\exp\left(\frac{B}{F_0-g\Delta/t_{ox}}\right)-e^{B/F_0}\right].\tag{12}$$

**Slope on a logarithmic time axis.** Differentiating (5) and (11) gives

$$\frac{dV_T}{d\ln t}=\frac{t_{ox}F^2}{gB}\,\frac{t}{t+t_0}.\tag{13}$$

Multiplication by $\ln10$ turns this into the local slope per decade.

**Dependence on the gate voltage.** Solving (1) for $Q$ gives $V_T-V_{Tn}=V_G-t_{ox}F/g$. With (10), the long-time threshold is

$$V_T\simeq V_{Tn}+V_G-\frac{t_{ox}}{g}\frac{B}{\ln(Kt)}.$$

At a fixed long pulse time, a higher gate voltage raises the threshold by the same number of volts.

## (g) Erase [4 marks]

For erasure the control gate is at zero and the channel region at a constant $V_E>0$. Let $V_F'$ be the floating-gate potential relative to the control gate, and define $F_e=(V_E-V_F')/t_{ox}$, positive when electrons are driven out of the floating gate. From $Q=C_{ox}(V_F'-V_E)+C_{pp}V_F'$ it follows that

$$F_e=\frac1{t_{ox}}\left(gV_E-\frac Q{C_T}\right).\tag{14}$$

Electrons leave, so $dQ/dt=+aJ_e$. The two sign changes, one in (14) and one in the current, cancel:

$$C_Tt_{ox}\frac{dF_e}{dt}=-aA_eF_e^2e^{-B_e/F_e}.$$

This has the form of (3), with constants $A_e$ and $B_e$ for emission from the floating gate. Provided $F_e(0)>0$,

$$F_e(t)=\frac{B_e}{\ln\left[e^{B_e/F_e(0)}+K_et\right]},\qquad K_e=\frac{aA_eB_e}{C_Tt_{ox}}.$$

The threshold now falls by $t_{ox}[F_e(0)-F_e(t)]/g$. Electrons stored by programming make $Q$ negative, which by (14) increases the initial erase field.

## (h) Model cell [8 marks]

**Data.** The gate voltage and oxide thickness are those of the question. The remaining parameters are assumed: coupling ratio $g$ = 0.6, relative oxide permittivity 4, $A$ = 10⁻⁶ A/V² and $B$ = 25 V/nm. The results belong to this model cell. The cell is neutral at the start.

**Rate.** Treat the tunnel oxide as a parallel-plate capacitor with the area $a$ and permittivity $\varepsilon$, so $C_{ox}=\varepsilon a/t_{ox}$. Since $C_{ox}=(1-g)C_T$,

$$K=\frac{AB(1-g)}{\varepsilon}.$$

The area and thickness cancel. The value is $K$ = 2.82 × 10¹⁴ s⁻¹.

**Initial state.** With $Q=0$, equation (1) gives $F_0=gV_G/t_{ox}$ = 1.44 V/nm. Then $B/F_0$ = 17.4, $e^{B/F_0}$ = 3.47 × 10⁷, and $t_0$ = 1.23 × 10⁻⁷ s. This is shorter than each pulse in the table.

| Pulse time (s) | $F$ from (5) (V/nm) | $F$ from (10) (V/nm) | $\Delta V_T$ (V) |
|---|---|---|---|
| 10⁻⁶ | 1.277 | 1.285 | 2.04 |
| 10⁻⁵ | 1.148 | 1.149 | 3.65 |
| 10⁻⁴ | 1.039 | 1.039 | 5.01 |

The long-time form lies above the full solution in each row, as (9) requires.

**Target and slope.** A shift of 3 V takes 3.83 × 10⁻⁶ s by (12). At 10⁻⁵ s the local slope from (13) is 1.50 V per decade of time.

**Transferred charge.** The number of electrons per unit area is $C_Tt_{ox}(F_0-F)/(aq)=\varepsilon(F_0-F)/[(1-g)q]$, where $q$ is the elementary charge. After 10⁻⁵ s it is 1.61 × 10¹³ cm⁻².

**Loss of memory.** Let a second cell begin with its threshold 2 V above the neutral value. Its initial field is lower by $g/t_{ox}$ times that voltage, which leaves 1.28 V/nm. After 10⁻⁵ s at the same bias, the thresholds of the two cells differ by 0.0590 V. Less than a tenth of the initial difference remains.

**Erase.** Take the first cell after its 10⁻⁵ s program pulse. Apply $V_E$ = 18 V for an equal time, with the further assumption $A_e=A$ and $B_e=B$. The erase field starts at 1.73 V/nm and ends at 1.15 V/nm. The final threshold relative to the neutral cell is $t_{ox}F_e/g-V_E$ = −3.64 V. The separation between the programmed and erased thresholds is 7.29 V.